**High-temperature vibrational free energy of two silicide polymorphs**

For polymorphs A and B of equal composition and atom count, the program tests F_B − F_A ≈ kT Σ ln(ω_B/ω_A) and its first correction, ħ²(Σω_B² − Σω_A²)/(24kT). Here ω are phonon angular frequencies, k is Boltzmann's constant, T is the temperature, and sums are per formula unit. The crystals are spring models with rough C49 and C54 TiSi2 geometries, not predictions for the real material. The program asserts that the full oscillator free energies give a difference that agrees with the two-term formula within the next series term of a single phase, taking the larger of the two, at four temperatures from 300 to 1400 K. It also asserts that the logarithmic sum equals a mass-free reversible-work integral over force constants; both print as −0.0727954 on a coarse 4×4×4 wavevector mesh. On the 10×10×10 mesh at 1000 K the logarithmic law gives −5.7 meV for C54 minus C49, against −6.3 meV from the full harmonic sum. A 1% frequency error in one phase costs 7.7 meV, more than the difference itself. The program's thermal-expansion estimate of +0.3 meV does not settle even the sign of that effect: it combines a bulk modulus for relaxed atoms with a frequency shift for uniformly scaled atom positions, and relaxing the atoms in both gives a small negative value instead. A chosen electronic density-of-states difference of 0.3 per eV changes the free-energy difference by −3.7 meV.

## Check in Python

```python
"""
Result under test: for two polymorphs with equal composition and atom count,
    F_B - F_A -> kT * sum ln(omega_B / omega_A)     at high temperature,
with first correction hbar^2/(24 kT) * (sum omega_B^2 - sum omega_A^2).
omega: phonon angular frequencies; k: Boltzmann constant; T: temperature.
Sums are per TiSi2 formula unit (f.u.), nine modes. A = C49, B = C54.
The crystals are spring models with rough C49 and C54 geometries.
Lengths are in nm, stiffnesses in N/m, phonon and free energies in meV.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

K_MEV = const.k / const.e * 1000.0
HBAR_MEV = const.hbar / const.e * 1000.0
MASS_TI, MASS_SI = 47.867, 28.085
MASSES = np.array([MASS_TI] * 2 + [MASS_SI] * 4) * const.atomic_mass
UNITS_PER_CELL = 2
STIFF0, R0, DECAY, CUTOFF = 80.0, 0.25, 0.03, 0.50
T_MAIN = 1000.0
NAMES = ("C49", "C54")
LATTICE = {"C49": (0.356, 1.360, 0.356), "C54": (0.827, 0.480, 0.855)}
Y_C49 = (0.102, -0.248, 0.446)
X_C54 = 0.336


def structure(name, stretch=1.0):
    """Primitive cell vectors (rows) and six atom positions, Ti first."""
    a, b, c = LATTICE[name]
    if name == "C49":
        cell = np.array([[a/2, b/2, 0], [-a/2, b/2, 0], [0, 0, c]])
        frac = [(0, s*y, s*0.25) for y in Y_C49 for s in (1, -1)]
    else:
        cell = np.array([[0, b/2, c/2], [a/2, 0, c/2], [a/2, b/2, 0]])
        q, x = 0.25, X_C54
        frac = [(0, 0, 0), (q, q, q), (x, 0, 0), (-x, 0, 0),
                (q + x, q, q), (q - x, q, q)]
    return cell * stretch, np.array(frac) * np.array([a, b, c]) * stretch


def springs(name, stretch=1.0):
    """Directed springs: start, end, cell shift, unit vector, length, k."""
    cell, pos = structure(name, stretch)
    shifts = np.array(list(product(range(-4, 5), repeat=3)))
    found = []
    for i in range(6):
        for j in range(6):
            d = pos[j] + shifts @ cell - pos[i]
            r = np.linalg.norm(d, axis=1)
            for m in np.where((r > 1e-6) & (r < CUTOFF * stretch))[0]:
                k = STIFF0 * np.exp(-(r[m] - R0) / DECAY)
                found.append((i, j, shifts[m], d[m] / r[m], r[m], k))
    return found


def mesh(n):
    """Half-shifted wavevector mesh in reciprocal-cell fractions."""
    return (np.array(list(product(range(n), repeat=3))) + 0.5) / n


def force_matrices(bonds, q):
    phi = np.zeros((len(q), 6, 3, 6, 3), dtype=complex)
    for i, j, shift, unit, _, k in bonds:
        block = k * np.outer(unit, unit)
        phase = np.exp(2j * np.pi * (q @ shift))
        phi[:, i, :, i, :] += block
        phi[:, i, :, j, :] -= phase[:, None, None] * block
    return phi.reshape(len(q), 18, 18)


def phonons(bonds, q):
    """Phonon energies hbar*omega in meV, one row per wavevector."""
    root = np.sqrt(np.repeat(MASSES, 3))
    dyn = force_matrices(bonds, q) / np.outer(root, root)
    squares = np.linalg.eigvalsh(dyn)
    assert squares.min() > 0.0, "unstable crystal"
    return HBAR_MEV * np.sqrt(squares)


def per_unit(values):
    """Sum over modes per formula unit, averaged over wavevectors."""
    return values.sum() / (len(values) * UNITS_PER_CELL)


def free_energy(e, T):
    x = e / (K_MEV * T)
    return per_unit(K_MEV * T * (x / 2 + np.log(-np.expm1(-x))))


def internal_energy(e, T):
    return per_unit(e / 2 / np.tanh(e / (2 * K_MEV * T)))


# One oscillator: closed form against the explicit sum over levels.
for x in (0.05, 0.7, 3.0):
    level_sum = np.exp(-(np.arange(4000) + 0.5) * x).sum()
    assert abs(-np.log(level_sum) - np.log(2*np.sinh(x/2))) < 1e-10

# High-temperature series by symbolic algebra.
z = sp.symbols("z", positive=True)
ratio_series = sp.series(2*sp.sinh(z/2)/z, z, 0, 8).removeO()
log_series = sp.series(sp.log(ratio_series), z, 0, 6).removeO()
assert sp.expand(log_series - z**2/24 + z**4/2880) == 0

bonds = {s: springs(s) for s in NAMES}
energy = {s: phonons(bonds[s], mesh(10)) for s in NAMES}

# Rigid translations: exactly three zero-stiffness modes at zero wavevector.
for s in NAMES:
    eig = np.linalg.eigvalsh(force_matrices(bonds[s], np.zeros((1, 3)))[0])
    assert np.max(np.abs(eig[:3])) < 1e-9 * eig[-1] and eig[3] > 1e-5*eig[-1]

log_sum = {s: per_unit(np.log(energy[s])) for s in NAMES}
delta_log = log_sum["C54"] - log_sum["C49"]

# Sum of squares from attached springs, without diagonalization.
square_sum = {}
for s in NAMES:
    direct = sum(b[5] / MASSES[b[0]] for b in bonds[s]) / UNITS_PER_CELL
    square_sum[s] = HBAR_MEV**2 * direct
    assert abs(per_unit(energy[s]**2) / square_sum[s] - 1) < 1e-9
delta_square = square_sum["C54"] - square_sum["C49"]

# Full quantum result against the logarithmic law and its correction.
table = []
for T in (300.0, 600.0, T_MAIN, 1400.0):
    kT = K_MEV * T
    full = free_energy(energy["C54"], T) - free_energy(energy["C49"], T)
    law = kT * delta_log
    correction = delta_square / (24 * kT)
    quartic = max(per_unit(energy[s]**4) for s in NAMES) / kT**3
    assert abs(full - law - correction) <= quartic / 2880 + 1e-8
    low = -square_sum["C49"] / (24 * kT)
    high = square_sum["C54"] / (24 * kT)
    assert low <= full - law <= high
    du = (internal_energy(energy["C54"], T)
          - internal_energy(energy["C49"], T))
    assert abs(du - delta_square/(12*kT)) <= quartic / 720 + 1e-8
    table.append((T, full, law, correction, du))

# Mass-free reversible work between the two sets of force constants.
q4 = mesh(4)
phi_a, phi_b = (force_matrices(bonds[s], q4) for s in NAMES)
nodes, weights = np.polynomial.legendre.leggauss(120)
work = 0.0
for node, weight in zip((nodes + 1) / 2, weights / 2):
    mixed = (1 - node) * phi_a + node * phi_b
    response = np.linalg.solve(mixed, phi_b - phi_a)
    trace = np.trace(response, axis1=1, axis2=2).real
    work += weight * 0.5 * per_unit(trace)
logs4 = [per_unit(np.log(phonons(bonds[s], q4))) for s in NAMES]
log_diff4 = logs4[1] - logs4[0]
assert abs(work - log_diff4) < 1e-5

# Wavevector-mesh convergence of the law.
fine = [per_unit(np.log(phonons(bonds[s], mesh(14)))) for s in NAMES]
kT = K_MEV * T_MAIN
mesh_change = kT * (fine[1] - fine[0] - delta_log)
assert abs(mesh_change) < 0.5


def log_sum_at(name, strain):
    changed = springs(name, (1 + strain)**(1/3))
    return per_unit(np.log(phonons(changed, mesh(6))))


def bulk_stiffness(name):
    """Fixed-shape bulk modulus times volume, meV per f.u., atoms relaxed."""
    rows, target = [], []
    for i, j, _, unit, r, k in bonds[name]:
        row = np.zeros(18)
        row[3*j:3*j+3] += np.sqrt(k) * unit
        row[3*i:3*i+3] -= np.sqrt(k) * unit
        rows.append(row)
        target.append(-np.sqrt(k) * r / 3)
    rows, target = np.array(rows), np.array(target)
    shift = np.linalg.lstsq(rows, target, rcond=1e-10)[0]
    energy_nm = 0.5 * np.sum((rows @ shift - target)**2) / UNITS_PER_CELL
    return energy_nm * 1e-18 / const.e * 1000.0


# Thermal expansion: linear estimate against direct minimization.
# The stiffness has relaxed atoms, the log sums uniformly scaled positions,
# so the sign of the small C54 - C49 difference is not reliable.
# The elastic energy is kept quadratic in strain.
expansion = {}
for s in NAMES:
    bv = bulk_stiffness(s)
    slope = -(log_sum_at(s, 0.01) - log_sum_at(s, -0.01)) / 0.02
    estimate = -(kT * slope)**2 / (2 * bv)
    strains = np.array([0.0, 0.03, 0.06, 0.09])
    values = np.array([log_sum_at(s, e) for e in strains])
    fit = np.polyfit(strains, values - values[0], 3)
    best = minimize_scalar(lambda e: 0.5*bv*e*e + kT*np.polyval(fit, e),
                           bounds=(0.0, 0.09), method="bounded")
    assert abs(best.fun / estimate - 1) < 0.15
    volume = abs(np.linalg.det(structure(s)[0])) / UNITS_PER_CELL
    modulus = bv / 1000 * const.e / (volume * 1e-27) / 1e9
    expansion[s] = (volume, modulus, slope / 9, best.x, estimate, best.fun)

# Electronic term for a constant density of states.
DOS_DIFFERENCE = 0.3
integral = quad(lambda u: np.log1p(np.exp(-u)), 0, 60)[0]
electronic = -np.pi**2 / 6 * kT**2 * DOS_DIFFERENCE / 1000
assert abs(-2*integral*kT**2*DOS_DIFFERENCE/1000 / electronic - 1) < 1e-8

print("All differences are C54 minus C49, per TiSi2 formula unit")
print(f"spring k0 = {STIFF0:.0f} N/m at r0 = {R0:.2f} nm")
print(f"spring decay L = {DECAY:.3f} nm, cutoff = {CUTOFF:.2f} nm")
print(f"masses Ti, Si = {MASS_TI:.3f}, {MASS_SI:.3f} u")
print("C49 y positions (Ti, Si, Si):", *Y_C49)
print("C54 Si x position:", X_C54)
for s in NAMES:
    print(s, "cell lengths a, b, c (nm):", *LATTICE[s])
    print(f"{s} shortest distance = {min(b[4] for b in bonds[s]):.4f} nm")
    print(f"{s} highest phonon on mesh = {energy[s].max():.2f} meV")
    print(f"{s} geometric mean = {np.exp(log_sum[s]/9):.3f} meV")
    print(f"{s} arithmetic mean = {energy[s].mean():.3f} meV")
    print(f"{s} sum of squares = {square_sum[s]:.1f} meV^2")
print(f"kT at {T_MAIN:.0f} K = {kT:.3f} meV")
print(f"sum of log frequency ratios = {delta_log:.5f}")
print(f"high-T entropy difference = {-delta_log:.5f} k")
print("T (K): full dF, log law, 1/T correction, full dU (meV)")
for T, full, law, correction, du in table:
    print(f"{T:.0f}: {full:.3f}, {law:.3f}, {correction:.3f}, {du:.3f}")
law_main = kT * delta_log
print(f"log law at 1000 K = {law_main*const.e*const.N_A/1e6:.3f} kJ/mol")
print(f"static difference for balance, full = {-table[2][1]:.3f} meV")
zero_point = per_unit(energy["C54"]/2) - per_unit(energy["C49"]/2)
print(f"zero-point difference = {zero_point:.3f} meV")
print(f"thermal part at 1000 K = {table[2][1]-zero_point:.3f} meV")
wrong = 9*kT*np.log(energy["C54"].mean()/energy["C49"].mean())
print(f"arithmetic means would give = {wrong:.3f} meV at 1000 K")
print(f"cost of 1% frequency error = {9*kT*np.log(1.01):.3f} meV")
print(f"reversible work / kT, 4^3 mesh = {work:.7f}")
print(f"log ratio sum, 4^3 mesh = {log_diff4:.7f}")
print(f"change from 10^3 to 14^3 mesh = {mesh_change:.4f} meV")
for s in NAMES:
    v, b, g, e, est, minimum = expansion[s]
    print(f"{s} volume = {v:.5f} nm^3, fixed-shape bulk modulus = {b:.1f} GPa")
    print(f"{s} Grueneisen = {g:.3f}, expansion = {100*e:.2f} %")
    print(f"{s} expansion energy: {est:.2f} est., {minimum:.2f} min. meV")
change = expansion["C54"][5] - expansion["C49"][5]
print(f"expansion difference, mixed relaxation = {change:.3f} meV")
print(f"chosen density-of-states difference = {DOS_DIFFERENCE} /eV")
print(f"electronic effect at 1000 K = {electronic:.3f} meV")
print("all good")
```

Running it gives:

```
All differences are C54 minus C49, per TiSi2 formula unit
spring k0 = 80 N/m at r0 = 0.25 nm
spring decay L = 0.030 nm, cutoff = 0.50 nm
masses Ti, Si = 47.867, 28.085 u
C49 y positions (Ti, Si, Si): 0.102 -0.248 0.446
C54 Si x position: 0.336
C49 cell lengths a, b, c (nm): 0.356 1.36 0.356
C49 shortest distance = 0.2308 nm
C49 highest phonon on mesh = 67.47 meV
C49 geometric mean = 32.839 meV
C49 arithmetic mean = 35.833 meV
C49 sum of squares = 13390.4 meV^2
C54 cell lengths a, b, c (nm): 0.827 0.48 0.855
C54 shortest distance = 0.2535 nm
C54 highest phonon on mesh = 59.13 meV
C54 geometric mean = 32.598 meV
C54 arithmetic mean = 34.881 meV
C54 sum of squares = 12207.4 meV^2
kT at 1000 K = 86.173 meV
sum of log frequency ratios = -0.06632
high-T entropy difference = 0.06632 k
T (K): full dF, log law, 1/T correction, full dU (meV)
300: -3.468, -1.715, -1.907, -3.232
600: -4.362, -3.429, -0.953, -1.824
1000: -6.283, -5.715, -0.572, -1.126
1400: -8.408, -8.002, -0.409, -0.810
log law at 1000 K = -0.551 kJ/mol
static difference for balance, full = 6.283 meV
zero-point difference = -4.285 meV
thermal part at 1000 K = -1.998 meV
arithmetic means would give = -20.888 meV at 1000 K
cost of 1% frequency error = 7.717 meV
reversible work / kT, 4^3 mesh = -0.0727954
log ratio sum, 4^3 mesh = -0.0727954
change from 10^3 to 14^3 mesh = 0.0217 meV
C49 volume = 0.04309 nm^3, fixed-shape bulk modulus = 135.3 GPa
C49 Grueneisen = 1.493, expansion = 3.12 %
C49 expansion energy: -18.44 est., -18.05 min. meV
C54 volume = 0.04243 nm^3, fixed-shape bulk modulus = 144.0 GPa
C54 Grueneisen = 1.514, expansion = 3.02 %
C54 expansion energy: -18.07 est., -17.71 min. meV
expansion difference, mixed relaxation = 0.340 meV
chosen density-of-states difference = 0.3 /eV
electronic effect at 1000 K = -3.665 meV
all good
```
